# Wagner's Internal-Oxidation Depth for Immobile Solute and a Highly Stable Oxide: test program

```python
"""Wagner internal oxidation: inward oxygen, immobile solute, stable oxide BO_nu.

Result under test: front depth = 2*gamma*sqrt(D_O*t), where
    sqrt(pi)*gamma*exp(gamma^2)*erf(gamma) = r,   r = N_s/(nu*N_B),
and for small r: depth^2 = 2*r*D_O*t.
N_s: dissolved oxygen per host atom at the surface; N_B: initial solute per
host atom; nu: oxygen atoms per solute atom in the oxide; D_O, D_B: diffusivities
of oxygen and solute; K: solubility product N_B,free*N_O^nu; N_star: oxygen level
at which precipitation starts. Numbers: eV, angstrom, second.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, erfcx


def gamma_immobile(r):
    return brentq(lambda g: np.sqrt(np.pi) * g * np.exp(g * g) * erf(g) - r,
                  1e-8, 3.0, xtol=1e-14)


def gamma_mobile(r, d_ratio):
    """Front constant when the solute diffuses, d_ratio = D_B/D_O."""
    s = np.sqrt(d_ratio)
    return brentq(lambda g: r * np.exp(-g * g) / erf(g) - s / erfcx(g / s),
                  1e-8, 3.0, xtol=1e-14)


def enrichment(g, d_ratio):
    z = g / np.sqrt(d_ratio)
    return 1.0 / (np.sqrt(np.pi) * z * erfcx(z))


def simulate(r, d_ratio, n_cells=500, t_end=16000.0, dt=0.3):
    """Finite volumes for v = (N_O - nu*N_B,free)/(nu*N_B), cell width 1, D_O = 1.

    Reaction leaves v unchanged; positive v is free oxygen, negative v free solute.
    No front law and no similarity form is used.
    """
    v = -np.ones(n_cells)
    flux = np.zeros(n_cells + 1)
    n_steps = int(round(t_end / dt))
    n_quarter = n_steps // 4
    early = None

    def front(v):
        if d_ratio == 0.0:
            return np.sum(1.0 - np.maximum(-v, 0.0))
        phi = np.maximum(v, d_ratio * v)
        i = np.nonzero(v > 0)[0][-1]
        return i + 0.5 + phi[i] / (phi[i] - phi[i + 1])

    for step in range(1, n_steps + 1):
        phi = np.maximum(v, d_ratio * v)
        flux[0] = 2.0 * (r - phi[0])
        flux[1:-1] = phi[:-1] - phi[1:]
        v += dt * (flux[:-1] - flux[1:])
        if step == n_quarter:
            early = front(v)
    return v, early, front(v), n_steps * dt


def finite_stability(r, eps, nu):
    """Similarity solution with a finite solubility product, eps = N_star/N_s.

    Oxygen u is in units of nu*N_B. Integration runs from the outermost
    precipitate back to the surface. Returns the outer edge and the
    equivalent fully oxidized depth, both in units of 2*sqrt(D_O*t).
    """
    u_star = eps * r

    def integrate(g):
        def rhs(s, y):
            u, p, _ = y
            free = (u_star / u) ** nu
            return [p, 2.0 * (g - s) * (1.0 + nu * free / u) * p, 1.0 - free]
        slope = 2.0 / np.sqrt(np.pi) * u_star / erfcx(g)
        sol = solve_ivp(rhs, (0.0, g), [u_star, slope, 0.0], method="DOP853",
                        rtol=1e-9, atol=[1e-18, 1e-18, 1e-10])
        assert sol.success
        return sol.y[:, -1]

    g0 = gamma_immobile(r)
    edge = brentq(lambda g: integrate(g)[0] - r, 0.6 * g0, 2.0 * g0, xtol=1e-13)
    return edge, integrate(edge)[2]


# ---- Chosen model parameters ----
T = 1200.0
nu = 1.5
N_B, N_s = 0.02, 2.0e-4
D0_O, E_O = 1.0e14, 1.6
D0_B, E_B = 1.0e16, 3.2
g_bind = 4.0
time = 1.0e5

# ---- Worked example ----
kT = constants.k * T / constants.e
D_O = D0_O * np.exp(-E_O / kT)
D_B = D0_B * np.exp(-E_B / kT)
d_ratio = D_B / D_O
r = N_s / (nu * N_B)
K = np.exp(-g_bind / kT)
N_star = (K / N_B) ** (1.0 / nu)
gam = gamma_immobile(r)
depth_wagner = np.sqrt(2.0 * r * D_O * time)
depth_full = 2.0 * gam * np.sqrt(D_O * time)
gam_mob = gamma_mobile(r, d_ratio)
depth_mobile = 2.0 * gam_mob * np.sqrt(D_O * time)
to_micrometre = constants.angstrom / constants.micro

print(f"temperature = {T:.0f} K, thermal energy = {kT:.5f} eV")
print(f"oxygen: prefactor = {D0_O:.1e} A^2/s, barrier = {E_O:.1f} eV")
print(f"solute: prefactor = {D0_B:.1e} A^2/s, barrier = {E_B:.1f} eV")
print(f"nu = {nu:.1f}, N_B = {N_B:.3f}, N_s = {N_s:.1e} (per host atom)")
print(f"oxide binding free energy g = {g_bind:.1f} eV, time = {time:.1e} s")
print(f"D_O = {D_O:.4e} A^2/s, D_B = {D_B:.4e} A^2/s")
print(f"D_B/D_O = {d_ratio:.3e}, r = {r:.6f}")
print(f"gamma, full equation = {gam:.6f}; sqrt(r/2) = {np.sqrt(r/2):.6f}")
print(f"depth, Wagner small-r law = {depth_wagner:.5e} A"
      f" = {depth_wagner*to_micrometre:.3f} micrometre")
print(f"depth, full immobile-solute equation = {depth_full:.5e} A")
print(f"depth, mobile-solute equation = {depth_mobile:.5e} A")
print(f"small-r law too deep by {100*(depth_wagner/depth_full-1):.3f} %")
print(f"solute motion reduces depth by {100*(1-depth_mobile/depth_full):.3f} %")
print(f"oxide enrichment alpha = {enrichment(gam_mob, d_ratio):.5f}")
print(f"dissolved/bound oxygen = {np.expm1(gam**2):.5f}")
print(f"K = {K:.3e}, N_star = {N_star:.3e}, N_star/N_s = {N_star/N_s:.3e}")

# ---- Finite-volume tests; the grid locates the front to about one cell ----
print("finite-volume tests (depth in cells):")
for r_test in (0.2, 1.0):
    v, early, late, t_end = simulate(r_test, 0.0)
    g = gamma_immobile(r_test)
    predicted = 2.0 * g * np.sqrt(t_end)
    small_r = np.sqrt(2.0 * r_test * t_end)
    stored = np.sum(np.maximum(v, 0.0)) / late
    centres = np.arange(len(v)) + 0.5
    middle = np.interp(late / 2, centres, np.maximum(v, 0.0)) / r_test
    middle_formula = 1.0 - erf(g / 2) / erf(g)
    print(f"r = {r_test:.1f}: simulated {late:.2f}, full {predicted:.2f},"
          f" small-r law {small_r:.2f}")
    print(f"  depth ratio for fourfold time = {late/early:.4f}")
    print(f"  dissolved/bound: simulated {stored:.4f}, formula {np.expm1(g*g):.4f}")
    print(f"  N_O/N_s at half depth: simulated {middle:.4f},"
          f" formula {middle_formula:.4f}")
    assert abs(late - predicted) < 1.0
    assert abs(small_r - late) > 2.0
    assert abs(late - 2.0 * early) < 1.5
    assert abs(stored / np.expm1(g * g) - 1.0) < 0.03
    assert abs(middle - middle_formula) < 0.01

r_test, d_test = 0.2, 0.1
v, early, late, t_end = simulate(r_test, d_test)
g = gamma_mobile(r_test, d_test)
predicted = 2.0 * g * np.sqrt(t_end)
alpha_sim = np.sum(1.0 - np.maximum(-v, 0.0)) / late
alpha_formula = enrichment(g, d_test)
print(f"r = {r_test:.1f}, D_B/D_O = {d_test:.1f}: simulated {late:.2f},"
      f" formula {predicted:.2f}")
print(f"  enrichment: simulated {alpha_sim:.4f}, formula {alpha_formula:.4f}")
assert abs(late - predicted) < 1.0
assert abs(alpha_sim / alpha_formula - 1.0) < 0.02

# ---- Leading corrections, from numerical roots ----
r_small = 1.0e-3
storage_coefficient = (1.0 - 2.0 * gamma_immobile(r_small) ** 2 / r_small) / r_small
mobility_coefficient = (1.0 - (gam_mob / gam) ** 2) * r / d_ratio
print(f"coefficient of -r in depth^2 = {storage_coefficient:.5f}")
print(f"coefficient of -D_B/(r*D_O) in depth^2 = {mobility_coefficient:.4f}")
assert abs(storage_coefficient - 1.0 / 3.0) < 1e-3
assert abs(mobility_coefficient - 1.0) < 0.03

# ---- Approach to a sharp front as the oxide becomes more stable ----
print("finite oxide stability, depths relative to the sharp front:")
edge_error, depth_error = [], []
for eps in (1e-1, 1e-2, 1e-3, N_star / N_s):
    edge, equivalent = finite_stability(r, eps, nu)
    edge_error.append(abs(edge / gam - 1.0))
    depth_error.append(abs(equivalent / gam - 1.0))
    print(f"  N_star/N_s = {eps:.2e}: outer edge {edge/gam:.6f},"
          f" equivalent depth {equivalent/gam:.6f}")
assert np.all(np.diff(edge_error) < 0) and np.all(np.diff(depth_error) < 0)
assert edge_error[-1] < 1e-4 and depth_error[-1] < 1e-4

print("all tests passed")
```

Printed output:

```
temperature = 1200 K, thermal energy = 0.10341 eV
oxygen: prefactor = 1.0e+14 A^2/s, barrier = 1.6 eV
solute: prefactor = 1.0e+16 A^2/s, barrier = 3.2 eV
nu = 1.5, N_B = 0.020, N_s = 2.0e-04 (per host atom)
oxide binding free energy g = 4.0 eV, time = 1.0e+05 s
D_O = 1.9068e+07 A^2/s, D_B = 3.6357e+02 A^2/s
D_B/D_O = 1.907e-05, r = 0.006667
gamma, full equation = 0.057671; sqrt(r/2) = 0.057735
depth, Wagner small-r law = 1.59447e+05 A = 15.945 micrometre
depth, full immobile-solute equation = 1.59271e+05 A
depth, mobile-solute equation = 1.59044e+05 A
small-r law too deep by 0.111 %
solute motion reduces depth by 0.142 %
oxide enrichment alpha = 1.00286
dissolved/bound oxygen = 0.00333
K = 1.588e-17, N_star = 8.573e-11, N_star/N_s = 4.287e-07
finite-volume tests (depth in cells):
r = 0.2: simulated 77.52, full 77.52, small-r law 80.00
  depth ratio for fourfold time = 1.9998
  dissolved/bound: simulated 0.0985, formula 0.0984
  N_O/N_s at half depth: simulated 0.4883, formula 0.4883
r = 1.0: simulated 156.87, full 156.86, small-r law 178.88
  depth ratio for fourfold time = 2.0004
  dissolved/bound: simulated 0.4688, formula 0.4688
  N_O/N_s at half depth: simulated 0.4528, formula 0.4528
r = 0.2, D_B/D_O = 0.1: simulated 65.44, formula 65.46
  enrichment: simulated 1.4284, formula 1.4279
coefficient of -r in depth^2 = 0.33318
coefficient of -D_B/(r*D_O) in depth^2 = 0.9943
finite oxide stability, depths relative to the sharp front:
  N_star/N_s = 1.00e-01: outer edge 1.301689, equivalent depth 0.906714
  N_star/N_s = 1.00e-02: outer edge 1.055056, equivalent depth 0.992914
  N_star/N_s = 1.00e-03: outer edge 1.007418, equivalent depth 0.999405
  N_star/N_s = 4.29e-07: outer edge 1.000005, equivalent depth 1.000000
all tests passed
```
